# Harrison's valence-band maximum and natural offsets of four tetrahedral semiconductors

## Problem

Ge, GaAs, AlAs and InAs have a lattice in which every atom has four neighbours at the corners of a regular tetrahedron. Describe each crystal by one s and three p orbitals per atom. The orbitals are orthonormal, only nearest neighbours are coupled, and spin-orbit coupling is left out. "Cation" means the Ga, Al or In atom and "anion" the As atom; in Ge the two atoms of the primitive cell are alike.

The algebra uses atomic units, $\hbar=m=1$. For a bond of length $d$, Harrison's universal couplings are

$$V_{ss\sigma}=-\frac{1.40}{d^2},\quad V_{sp\sigma}=\frac{1.84}{d^2},\quad V_{pp\sigma}=\frac{3.24}{d^2},\quad V_{pp\pi}=-\frac{0.81}{d^2}.$$

The coefficients are inputs of the model. The $1/d^2$ law is a postulate, motivated by free-electron bands, whose energies all scale as $1/d^2$ when the lattice is stretched. For numbers in eV and angstrom, $1/d^2$ stands for $(\hbar^2/m)/d^2$ with $\hbar^2/m=7.62$ eV Å$^2$.

The atomic levels, in eV, are:

| atom | s level | p level |
|---|---|---|
| Al | −10.134 | −4.876 |
| Ga | −11.412 | −4.932 |
| Ge | −14.400 | −6.383 |
| As | −17.370 | −7.939 |
| In | −10.156 | −4.708 |

They are orbital energies of neutral, spherically averaged, nonrelativistic atoms, found by solving the radial Hartree-Fock-Slater equations self-consistently with a pseudospectral method. The exchange potential is $-\tfrac32(3n/\pi)^{1/3}$, with $n$ the electron density. Wherever the total potential would lie above $-1/r$, it is replaced by $-1/r$ (the Latter tail), the attraction that an electron far from a neutral atom feels from the ion left behind. These are model levels, not measured ionization energies. Their third decimal depends on the numerical grid by about 0.001 eV, so the last digit of edges and offsets quoted to three decimals is uncertain by the same amount.

The bond lengths are inputs of the model, chosen close to those of the real crystals and given in steps of 0.01 Å: 2.45 Å for Ge, GaAs and AlAs, and 2.62 Å for InAs.

(a) Find the valence-band maximum $E_v$ in terms of the p levels $e_c$ (cation) and $e_a$ (anion) and the couplings.

(b) Evaluate it for the four crystals.

(c) Take the free-atom levels as a common energy reference, so that edges of different crystals can be subtracted. Find the natural offsets $E_v(A)-E_v(B)$, called "A over B".

(d) Experiment puts the GaAs edge above the AlAs edge by roughly 0.5 eV. Does the model agree, and if not, could a modest change of its inputs bring agreement?

## First estimate by scaling

Suppose the valence edge is formed from p orbitals. Three energies then matter: the mean level, half the level difference, and a coupling strength,

$$\bar e=\frac{e_c+e_a}{2},\qquad \Delta=\frac{e_c-e_a}{2},\qquad V\propto\frac1{d^2}.$$

A common shift of both levels shifts the edge equally, so $\bar e$ enters additively. The remainder is an energy built from $\Delta$ and $V$:

$$E_v=\bar e-V\,f(\Delta/V).$$

Let $V$ be defined as the depth of the edge below $\bar e$ when $\Delta=0$, so that $f(0)=1$. Interchanging the two atoms reverses the sign of $\Delta$ but only inverts the crystal in space, so $f$ is even. The first correction is therefore of order $(\Delta/V)^2$. It lowers the edge, because an energy difference between the atoms mixes the bonding state with the antibonding state above it, and the two repel. With the unknown factor set to one,

$$E_v\approx\bar e-V-\frac{\Delta^2}{V}.$$

The size of $V$ is also needed. A p orbital meets four neighbours, but obliquely, and the $\pi$ coupling opposes the $\sigma$ coupling. As a rough value take the strongest single coupling, $V\approx V_{pp\sigma}$. This is $3.24\times7.62/2.45^2=4.11$ eV for the three crystals with the shorter bond, and $3.24\times7.62/2.62^2=3.60$ eV for InAs.

The level data are $\bar e=-6.383,\,-6.436,\,-6.408,\,-6.324$ eV and $\Delta=0,\,1.504,\,1.532,\,1.616$ eV for Ge, GaAs, AlAs and InAs. The corrections $\Delta^2/V$ are then 0, 0.55, 0.57 and 0.73 eV. The estimated offsets follow by subtraction, as mean-level part, plus coupling part, plus polarity part:

- Ge over GaAs: $0.05+0+0.55=0.60$ eV.
- InAs over GaAs: $0.11+0.52-0.18=0.45$ eV.
- GaAs over AlAs: $-0.028+0+0.021\approx-0.01$ eV.

The first two should be right in sign and rough size. The third is a small difference of small terms, so its sign is not settled by an estimate of this kind. Its smallness has a plain origin: GaAs and AlAs share the anion and the bond length, and the Ga and Al p levels differ by only 0.056 eV.

## Exact solution of the model

### The couplings at $k=0$

Form Bloch sums of each orbital on each of the two sublattices. At $k=0$ all phase factors are one, so the coupling between two Bloch sums is the sum of the couplings over the four bonds. The unit vectors from a cation to its anions are

$$\mathbf n=\frac{1}{\sqrt3}\{(1,1,1),\ (1,-1,-1),\ (-1,1,-1),\ (-1,-1,1)\}.$$

Each Cartesian component is positive twice and negative twice, so $\sum n_i=0$. Each squared component is $1/3$, so $\sum n_i^2=4/3$. The products $n_xn_y$ are $\tfrac13(1,-1,-1,1)$, which sum to zero; those for $xz$ and $yz$ are $\tfrac13(1,-1,1,-1)$ and $\tfrac13(1,1,-1,-1)$, with the same sum. Together,

$$\sum n_i=0,\qquad \sum n_in_j=\frac43\,\delta_{ij}.$$

The coupling of a cation s orbital to an anion orbital $p_j$ is $n_jV_{sp\sigma}$, since only the part of the p orbital along the bond couples to s. For a cation p orbital and an anion s orbital it is $-n_iV_{sp\sigma}$. Both sum to zero, so s and p do not mix at $k=0$.

For two p orbitals, resolve each unit vector into parts along and across the bond, $\mathbf e_i=n_i\mathbf n+\mathbf t_i$ with $\mathbf t_i\cdot\mathbf n=0$. The parts along the bond couple through $V_{pp\sigma}$ and the parts across it through $V_{pp\pi}$. Mixed terms vanish by rotational symmetry about the bond. Since $\mathbf t_i\cdot\mathbf t_j=\delta_{ij}-n_in_j$, one bond gives

$$n_in_jV_{pp\sigma}+(\delta_{ij}-n_in_j)V_{pp\pi}.$$

The sum over four bonds is

$$\frac43\delta_{ij}V_{pp\sigma}+\left(4-\frac43\right)\delta_{ij}V_{pp\pi}=\delta_{ij}V_{xx},\qquad V_{xx}=\frac43\left(V_{pp\sigma}+2V_{pp\pi}\right).$$

With the universal coefficients,

$$V_{xx}=\frac43\,\frac{3.24-1.62}{d^2}=\frac{2.16}{d^2}.$$

### The level and its place in the spectrum

Each Cartesian direction now gives the same two-level problem,

$$\begin{vmatrix}e_c-E&V_{xx}\\V_{xx}&e_a-E\end{vmatrix}=0\quad\Longrightarrow\quad(e_c-E)(e_a-E)=V_{xx}^2.$$

Put $e_c=\bar e+\Delta$ and $e_a=\bar e-\Delta$. The left side becomes $(\bar e-E)^2-\Delta^2$, so $\bar e-E=\pm R$ with $R=\sqrt{\Delta^2+V_{xx}^2}$. The lower, bonding root is

$$\boxed{E_v=\frac{e_c+e_a}{2}-\sqrt{\left(\frac{e_c-e_a}{2}\right)^2+V_{xx}^2}}$$

It is threefold degenerate, once for each direction. For equal atoms it reduces to $\bar e-V_{xx}$. For vanishing coupling it tends to the lower atomic level, here that of the anion.

To call this root the valence edge, one must know which states are filled. A primitive cell has eight valence electrons, which fill four bands. The s orbitals at $k=0$ form a similar pair of levels, with coupling $4V_{ss\sigma}=-5.60/d^2$. The lower s level lies far below the p levels and takes one band; the three bonding p states take the other three, provided the upper s level lies above them. That level is the mean s level plus the square root of the squared half-difference and the squared coupling. For Ge it is $-14.40+5.60\times7.62/2.45^2=-7.3$ eV. The same arithmetic gives −6.7, −5.8 and −6.6 eV for GaAs, AlAs and InAs. All lie above the edges found below, which are under −9 eV.

There remain the states at $k\neq0$. The full $8\times8$ matrix was diagonalized numerically for each crystal on a $13^3$ mesh covering a cube that contains the Brillouin zone, and on a finer $5^3$ mesh around $k=0$. No point has a fourth-band energy above the value at $k=0$, and the fifth band stays at least 1.8 eV above that value, so exactly four bands are filled. This separation serves only to fix the filling and is not a prediction of the real gap: the model puts the lowest empty state of Ge and AlAs at $k=0$ and the Ge gap at 1.8 eV, whereas both real crystals have indirect gaps, about 0.7 eV in Ge. The position of the maximum is thus a numerical finding for these four parameter sets, while the energy at $k=0$ is an algebraic result.

### The four edges

For GaAs,

$$V_{xx}=\frac{2.16\times7.62}{2.45^2}=2.742\ \text{eV},\qquad R=\sqrt{1.504^2+2.742^2}=3.127\ \text{eV},$$

$$E_v=-6.436-3.127=-9.563\ \text{eV}.$$

The same steps give, in eV:

| crystal | $V_{xx}$ | $R$ | $E_v$ |
|---|---|---|---|
| Ge | 2.742 | 2.742 | −9.125 |
| GaAs | 2.742 | 3.127 | −9.563 |
| AlAs | 2.742 | 3.141 | −9.548 |
| InAs | 2.398 | 2.891 | −9.215 |

The third decimal is kept because GaAs and AlAs differ only there and in the second; it is not a claim of accuracy for real crystals.

### The offsets and their origin

Subtraction gives Ge over GaAs $=+0.44$ eV, InAs over GaAs $=+0.35$ eV and GaAs over AlAs $=-0.015$ eV ($-0.0005$ hartree). The other three follow from the same edges: Ge over AlAs $+0.42$ eV, InAs over AlAs $+0.33$ eV, Ge over InAs $+0.09$ eV.

Ge and GaAs have equal $V_{xx}$. Their offset consists of the difference of mean levels, $-6.383+6.436=0.053$ eV, and the polarity part $R-V_{xx}=3.127-2.742=0.385$ eV. In this model Ge lies higher mainly because it lacks the extra lowering caused by unequal atoms.

For InAs over GaAs, first replace Ga by In at the fixed bond length 2.45 Å. This raises the edge by 0.06 eV. Lengthening the bond to 2.62 Å then weakens the coupling and raises it by a further 0.29 eV. Most of this offset, taken in this order, comes from the bond length. The strain that a real InAs/GaAs interface would carry is not included.

### Why GaAs/AlAs fails

The model puts the two edges almost level, whereas experiment separates them by roughly 0.5 eV. To see how firmly the model is bound to its answer, vary the cation level at fixed $e_a$ and $V_{xx}$. Since $\partial\bar e/\partial e_c=\partial\Delta/\partial e_c=\tfrac12$ and $\partial R/\partial\Delta=\Delta/R$,

$$\frac{\partial E_v}{\partial e_c}=\frac12\left(1-\frac{\Delta}{R}\right).$$

This is the weight of the edge state on the cation: to first order a level shifts by the expectation value of the perturbation, and here the perturbation acts on the cation orbital alone. For $\Delta\ge0$ the weight lies between 0 and $\tfrac12$, because $R\ge\Delta$. It is 0.26 in both GaAs and AlAs, whose edge states sit mostly on arsenic.

Integrating from the Ga level to the Al level gives, for equal bond lengths,

$$|E_v(\text{GaAs})-E_v(\text{AlAs})|\le\frac{|e_{\rm Ga}-e_{\rm Al}|}{2}=0.028\ \text{eV}.$$

The coupling does not appear in this bound. As long as the valence maximum remains the bonding p level at $k=0$, no common change of the universal coefficients can therefore produce 0.5 eV from these levels. The actual value is the weight times the level difference, $0.26\times(-0.056)=-0.015$ eV.

The negative sign carries no meaning. Lengthening the AlAs bond by 0.01 Å, the step in which the inputs are given, raises its edge by 0.019 eV, more than the whole offset. To first order, shortening it by the same step lowers the edge by as much, and the offset then turns positive.

Now ask what AlAs would need for its edge to lie 0.5 eV below that of GaAs, at $T=-9.563-0.5=-10.063$ eV. The two-level condition $(e_c-T)(e_a-T)=V_{xx}^2$ can be solved for either input. With $e_a-T=-7.939+10.063=2.124$ eV, the Al level would have to be

$$e_c=T+\frac{V_{xx}^2}{e_a-T}=-10.063+\frac{2.742^2}{2.124}=-6.52\ \text{eV},$$

which is 1.65 eV below its computed value. Alternatively, with the Al level kept,

$$V_{xx}=\sqrt{(-4.876+10.063)\times2.124}=3.32\ \text{eV}.$$

This is 21 percent more than the model value, for AlAs alone. Through the $1/d^2$ law it would require a bond of $2.45\sqrt{2.742/3.319}=2.23$ Å, shorter than the input value of 2.45 Å by 0.22 Å. Neither is a modest change.

The change could also be shared between the crystals. With $V_{xx}$ 10 percent smaller in GaAs and 10 percent larger in AlAs, the offset comes close to 0.5 eV. But the $1/d^2$ law would then require bonds of $2.45/\sqrt{0.9}=2.58$ Å and $2.45/\sqrt{1.1}=2.34$ Å, whereas the real bond lengths are nearly equal. Small changes of all inputs together do not suffice either. If each p level may move by up to 0.3 eV, with the As level common to both crystals, and each bond length by up to 0.03 Å, the offset reaches at most 0.27 eV. For changes of this size, and couplings that follow the universal law, the answer to (d) is therefore no on both counts.

The fault may lie in the edge formula, in the use of free-atom levels as a common reference, or in both. The formula has no cation d states, although Ga has a filled 3d shell and Al has none. The alignment ignores charge rearrangement at the interface. Both are candidates for the missing offset; this calculation does not determine their shares.

## Comparison of the estimate with the solution

| offset (eV) | scaling | solution |
|---|---|---|
| Ge over GaAs | 0.60 | 0.44 |
| InAs over GaAs | 0.45 | 0.35 |
| GaAs over AlAs | −0.01 | −0.015 |

The solution identifies the unknown function as $f(x)=\sqrt{1+x^2}$, with $V=V_{xx}$. Two guesses in the estimate can now be judged. First, the coupling was too large by the factor $3.24/2.16=1.5$. Second, the factor in front of $\Delta^2/V$ was set to one. The true polarity term is

$$R-V_{xx}=\frac{R^2-V_{xx}^2}{R+V_{xx}}=\frac{\Delta^2}{R+V_{xx}},$$

which tends to $\Delta^2/(2V_{xx})$ for small $\Delta$. In GaAs the denominator is $3.127+2.742=5.869$ eV, where the estimate used 4.11 eV. The two errors act in opposite directions, and the estimated polarity term, 0.55 eV, exceeds the true 0.385 eV by the factor $5.869/4.11=1.43$. This accounts for the whole excess in Ge over GaAs, since the mean-level part is common to both treatments.

The solution also shows how far each offset depends on the universal coefficients. Because $\partial R/\partial V_{xx}=V_{xx}/R$, a small fractional change of $V_{xx}$ moves an edge by $-V_{xx}^2/R$ times that fraction. The factor $V_{xx}^2/R$ is 2.74 eV for Ge, 2.40 eV for GaAs and 1.99 eV for InAs. A stronger coupling therefore lowers Ge more than GaAs, and GaAs more than InAs. Let both p–p couplings, and hence $V_{xx}$, change by −20 and +20 percent in all crystals, while the couplings that involve s orbitals are kept. The full formula then gives:

- Ge over GaAs: 0.52 and 0.38 eV.
- InAs over GaAs: 0.26 and 0.43 eV.
- GaAs over AlAs: −0.012 and −0.016 eV.

The first two offsets keep their sign and rough size, but each moves by up to 0.08 eV, so even the first decimal depends on the chosen coefficients. The third stays near zero, as the bound requires. Here the scaling estimate and the solution agree with each other and disagree with experiment: the discrepancy belongs to the model and its alignment rule, not to the accuracy with which the model is solved.
